# Long-Time Binding Energy of an Isolated Interdiffused Quantum Well

If the depth of an interdiffused quantum well is taken for the binding energy of its carrier, a diffusivity inferred from that energy comes out wrong. In the example below the depth is 39.5 meV and the binding energy 35.2 meV. Late in the anneal the depth varies nearly as \(D^{-1/2}\), so equating the two overestimates \(D\) by a factor of about \((39.48/35.15)^2\simeq1.26\). The missing piece is the zero-point energy. Within the model below it falls more slowly in time than the other corrections to the depth, and it has a closed form.

## Model and conventions

A well of width \(L\) lies in a barrier that extends without limit on both sides. Let \(c(z,t)\) be the local fraction of well composition: \(c=1\) in the original well and \(c=0\) in the barrier. The anneal lasts a time \(t\), after which the profile is frozen and the carrier is studied in it. The assumptions are:

- The interdiffusion coefficient \(D\) is constant.
- The band edge is linear in composition. Measured from the barrier edge it is \(-V_0c\), with \(V_0>0\).
- The carrier has one constant mass \(m\) and obeys the one-band envelope equation.
- There is no electric field and no charge in the well.

Motion in the plane separates off. At zero in-plane momentum

\[
\left[-\frac{\hbar^2}{2m}\frac{d^2}{dz^2}-V_0c(z,t)\right]\psi=E\psi .
\]

The binding energy is \(E_b=-E_0>0\), the distance from the barrier edge down to the lowest subband. It is not the binding energy of an exciton. Two abbreviations are used throughout:

\[
S=V_0L,\qquad \sigma^2=2Dt .
\]

## From the box to the Gaussian

The diffusion equation \(\partial_tc=D\,\partial_z^2c\) has the unit-area solution

\[
G_\sigma(z)=\frac{e^{-z^2/2\sigma^2}}{\sqrt{2\pi}\,\sigma},\qquad
\frac{\partial G_\sigma}{\partial(\sigma^2)}=\left(\frac{z^2}{2\sigma^4}-\frac1{2\sigma^2}\right)G_\sigma=\frac12G_\sigma'' .
\]

Since \(d\sigma^2/dt=2D\), the second relation is the diffusion equation itself. As \(t\to0\), \(G_\sigma\) contracts to a point source. The initial box is a sum of such sources, so

\[
c=\int_{-L/2}^{L/2}G_\sigma(z-z')\,dz'
=\frac12\left[\operatorname{erf}\frac{L/2-z}{\sqrt2\,\sigma}+\operatorname{erf}\frac{L/2+z}{\sqrt2\,\sigma}\right].
\]

Its area stays equal to \(L\), so the area of the potential well stays equal to \(S\).

For \(\sigma\gg L\), expand \(G_\sigma(z-z')\) in \(z'\). The odd terms integrate to zero, and \(\int z'^2dz'=L^3/12\) over the box:

\[
c=L\left[G_\sigma+\frac{L^2}{24}G_\sigma''+\dots\right].
\]

The leading term gives the Gaussian well

\[
V(z)=-U e^{-z^2/2\sigma^2},\qquad U=\frac{S}{\sqrt{2\pi}\,\sigma}=\frac{S}{2\sqrt{\pi Dt}} .
\]

The next term can be absorbed. Raising the variance of \(G_\sigma\) by \(L^2/12\) changes it, to first order, by \((L^2/12)\cdot\frac12G_\sigma''\), which is the same correction at every \(z\). A better Gaussian therefore has the variance

\[
s^2=2Dt+\frac{L^2}{12}.
\]

What remains can be read off at the centre. With \(u=L/(2\sqrt2\,\sigma)\),

\[
c(0)=\operatorname{erf}u=\frac{2}{\sqrt\pi}\left(u-\frac{u^3}{3}+\frac{u^5}{10}-\dots\right)
=\frac{L}{\sqrt{2\pi}\sigma}\left(1-\frac{L^2}{24\sigma^2}+\frac{L^4}{640\sigma^4}-\dots\right),
\]

whereas the improved Gaussian gives

\[
\frac{L}{\sqrt{2\pi}s}=\frac{L}{\sqrt{2\pi}\sigma}\left(1+\frac{L^2}{12\sigma^2}\right)^{-1/2}
=\frac{L}{\sqrt{2\pi}\sigma}\left(1-\frac{L^2}{24\sigma^2}+\frac{L^4}{384\sigma^4}-\dots\right).
\]

The second-order terms agree. Because \(1/640-1/384=-1/960\), the true centre is shallower than the improved Gaussian by the relative amount \(L^4/(960s^4)\) to leading order.

## The harmonic result

Near the centre \(V=-U+Uz^2/(2\sigma^2)+\dots\). Comparison with \(\frac12m\omega^2z^2\) gives

\[
\omega^2=\frac{U}{m\sigma^2}=\frac{S}{\sqrt{2\pi}\,m\sigma^3}=\frac{S}{4\sqrt\pi\,m(Dt)^{3/2}},
\]

where the last step uses \(\sigma^3=2\sqrt2\,(Dt)^{3/2}\) and \(\sqrt{2\pi}\cdot2\sqrt2=4\sqrt\pi\). The ground level lies \(\hbar\omega/2\) above the bottom, so

\[
E_b\simeq U-\frac{\hbar\omega}{2}
=\frac{S}{2\sqrt{\pi Dt}}-\frac\hbar2\left[\frac{S}{4\sqrt\pi\,m(Dt)^{3/2}}\right]^{1/2}.
\]

The depth falls as \(t^{-1/2}\) and the zero-point energy as \(t^{-3/4}\). The well grows shallower, but it widens fast enough for the level to sit ever closer to the bottom in proportion to the depth. The parabola therefore improves with time.

For a Gaussian well of any strength the result is also a bound. Since \(e^{-y}\ge1-y\), with equality only at \(y=0\), the Gaussian potential lies below its parabola except at the centre. Take the oscillator ground state as a trial function: its energy in the Gaussian well is below \(-U+\hbar\omega/2\), and the true ground level is no higher. The level must also lie above the minimum \(-U\), because the kinetic energy is positive. Hence

\[
U-\frac{\hbar\omega}{2}<E_b<U .
\]

## How large the next terms are

Set \(z=\sigma x\) and measure energies in \(\hbar^2/(m\sigma^2)\). One parameter remains:

\[
h=-\frac12\frac{d^2}{dx^2}-g\,e^{-x^2/2},\qquad
g=\frac{m\sigma^2U}{\hbar^2}=\frac{mS\sigma}{\sqrt{2\pi}\,\hbar^2}.
\]

In this unit \(\hbar\omega\) is \(\sqrt g\), so the zero-point energy is the fraction \(1/(2\sqrt g)\) of the depth. Expand the exponential and set \(x=g^{-1/4}q\), with \(p=-i\,d/dq\):

\[
h=-g+\sqrt g\,\frac{p^2+q^2}{2}-\frac{q^4}{8}+\frac{q^6}{48\sqrt g}-\dots
\]

The oscillator ground state has \(\langle q^2\rangle=\frac12\), hence \(\langle q^4\rangle=\frac34\) and \(\langle q^6\rangle=\frac{15}8\). In first order the quartic term shifts the energy by \(-\frac{3}{32}\) and the sextic term by \(\frac{15}{384\sqrt g}=\frac{5}{128\sqrt g}\).

The quartic term in second order is of the same size as the sextic one in first order. From \(q=(a+a^\dagger)/\sqrt2\),

\[
q^2|0\rangle=\tfrac12\left(\sqrt2|2\rangle+|0\rangle\right),\qquad
q^2|2\rangle=\tfrac12\left(\sqrt{12}|4\rangle+5|2\rangle+\sqrt2|0\rangle\right),
\]

so that

\[
q^4|0\rangle=\tfrac14\left(\sqrt{24}|4\rangle+6\sqrt2|2\rangle+3|0\rangle\right).
\]

The squared matrix elements are \(\frac32\) to \(|4\rangle\) and \(\frac92\) to \(|2\rangle\), and the energy denominators are \(4\sqrt g\) and \(2\sqrt g\). The shift is

\[
-\frac1{64\sqrt g}\left(\frac{9/2}{2}+\frac{3/2}{4}\right)=-\frac{21}{512\sqrt g}.
\]

Adding \(\frac{5}{128}=\frac{20}{512}\) leaves \(-1/(512\sqrt g)\). With the sign reversed for binding,

\[
\frac{m\sigma^2}{\hbar^2}E_b=g-\frac{\sqrt g}{2}+\frac3{32}+\frac1{512\sqrt g}+O(1/g).
\]

Numerical ground states at \(g=2500\) and \(10\,000\), extrapolated in \(1/\sqrt g\), give 0.001953 for the last coefficient; \(1/512\) is 0.001953.

In terms of time, the \(3/32\) becomes

\[
\frac{3\hbar^2}{32m\sigma^2}=\frac{3\hbar^2}{64mDt},
\]

and the next term falls as \(t^{-5/4}\). The finite initial width shifts the depth by \(-UL^2/(24\sigma^2)\), which falls as \(t^{-3/2}\). Although it comes later in the series, it can be larger at practical times. The two corrections cancel when

\[
\frac{UL^2}{24\sigma^2}=\frac{3\hbar^2}{32m\sigma^2}
\quad\Longrightarrow\quad U=\frac{9\hbar^2}{4mL^2}.
\]

For implementation, use the variance \(s^2\) throughout:

\[
E_b\simeq\frac{S}{\sqrt{2\pi}\,s}-\frac12\left[\frac{\hbar^2S}{\sqrt{2\pi}\,m\,s^3}\right]^{1/2}+\frac{3\hbar^2}{32ms^2},
\qquad s^2=2Dt+\frac{L^2}{12}.
\]

## A second limit: wide profile, weak well

A Gaussian profile does not by itself justify the harmonic formula; \(g\gg1\) is needed too. Define the length \(a=\hbar^2/(mS)\), so that \(g=\sigma/(\sqrt{2\pi}\,a)\). If \(L\gg a\), the condition \(\sigma\gg L\) ensures \(g\gg1\). If \(L\ll a\), there is an interval \(L\ll\sigma\ll a\) in which the profile is Gaussian but the wavefunction extends far beyond it.

The well then acts as \(-S\delta(z)\). Outside it \(\psi\propto e^{-\kappa|z|}\). Integrating the wave equation across the well gives

\[
-\frac{\hbar^2}{2m}(-2\kappa)\psi(0)=S\psi(0),\qquad \kappa=\frac{mS}{\hbar^2},\qquad
E_b=\frac{\hbar^2\kappa^2}{2m}=\frac{mS^2}{2\hbar^2}.
\]

Only the conserved area enters in this limit, but the limit is approached slowly. For a Gaussian profile the binding energy is already 6% below this value at \(\sigma=0.03a\) and 18% below it at \(\sigma=0.1a\), so further annealing hardly changes the energy only while \(\sigma\) is a very small fraction of \(a\). Numerical energies at \(g=0.02\) and \(0.01\), divided by this value and extrapolated linearly to \(g=0\), give 0.994 against the expected 1.

## Worked example

Take \(V_0=200\) meV, \(L=10\) nm, \(m=0.09\) electron masses, \(D=10^{-16}\ \mathrm{cm^2/s}\) and \(t=2\times10^4\) s. Then \(S=2000\) meV nm, \(\hbar^2/m=846.7\ \mathrm{meV\,nm^2}\), \(Dt=200\ \mathrm{nm^2}\) and \(\sigma=20\) nm. The two-term formula gives

\[
U=\frac{2000}{\sqrt{2\pi}\times20}=39.89\ \mathrm{meV},\qquad
\hbar\omega=\sqrt{\frac{846.7\times39.89}{400}}=9.19\ \mathrm{meV},
\]

\[
E_b\simeq39.89-4.59=35.30\ \mathrm{meV}.
\]

The strength is \(g=18.85\), so the zero-point energy takes 11.5% of the depth. The width-corrected formula has \(s=\sqrt{400+100/12}=20.21\) nm and gives

\[
E_b\simeq39.485-4.524+0.194=35.155\ \mathrm{meV}.
\]

The numerical solution for the full error-function profile gives 35.154 meV. The binding energy is thus 35.2 meV, or 0.0352 eV, against 175 meV before the anneal.

With everything but the anneal time held fixed, the energies in meV are:

| \(t\) (s) | two-term | corrected | numerical |
|---|---|---|---|
| \(5\times10^3\) | 66.79 | 65.15 | 65.11 |
| \(2\times10^4\) | 35.30 | 35.16 | 35.15 |
| \(8\times10^4\) | 18.323 | 18.327 | 18.327 |

Relative to the numerical value, the two-term result is 2.6% high in the first row and 0.4% high in the second. Its near-perfect agreement in the third row is a cancellation. The depth and anharmonic corrections balance at \(U=9\times846.7/400=19.1\) meV, or \(\sigma=42\) nm. The finite width also lowers the zero-point energy slightly, which moves the zero of the total error to about 36.5 nm. This row, with \(\sigma=40\) nm, lies between the two.

At \(\sigma=2000\) nm the numerical excess over the two-term result, in units of \(\hbar^2/(m\sigma^2)\), is 0.0922, close to the limit \(3/32=0.0938\). The finite width accounts for a reduction of 0.0019. The mesh error has the opposite sign: on a mesh of step \(\delta\) the three-point difference replaces \(k^2\) by about \(k^2-k^4\delta^2/12\), which lowers the kinetic energy and raises the binding. With \(\delta=\sigma g^{-1/4}/60\) and \(\langle p^4\rangle=\frac34\) in the oscillator ground state, this adds \(\frac34\sqrt g/(24\times60^2)=0.0004\).

To infer \(D\), differentiate the two-term formula at fixed \(t\):

\[
\frac{\partial E_b}{\partial\ln D}=-\frac U2+\frac34\,\frac{\hbar\omega}{2}=-19.9+3.4=-16.5\ \mathrm{meV}.
\]

Evaluated directly, the two-term formula loses 1.5 meV when \(D\) rises by 10%, far more than the error of the corrected formula.

## Which material parameters to insert

The composition at the well centre is \(c(0)\simeq U/V_0\), here 0.20, and it tends to zero. At long times the carrier moves in material that is nearly barrier, so \(m\) must be the barrier mass. If the mass falls linearly to 0.07 at \(c=1\), the binding changes by \(-0.08\) meV: a lighter carrier has more zero-point energy.

Likewise, for a curved band edge \(V_0\) must be replaced by the slope at barrier composition. For the edge \(-V_0[c+bc(1-c)]\) that slope is \(V_0(1+b)\), not the full offset \(V_0\). With \(b=0.10\) the binding rises by 3.0 meV, much more than the anharmonic term. At \(\sigma=2000\) nm the curved edge and a straight one of slope \(V_0(1+b)\) give the same energy to within one part in a thousand.

A composition-dependent diffusivity matters as much. For \(D(c)=D(1+\beta c)\), multiply the diffusion equation by \(z^2\) and integrate by parts twice. The variance \(v\) then obeys

\[
\frac{dv}{dt}=2D\left[1+\frac{\beta}{2L}\int c^2dz\right]\simeq2D\left[1+\frac{\beta L}{4\sqrt\pi\,\sigma}\right],
\]

using \(\int c^2dz\simeq L^2/(2\sqrt\pi\sigma)\) for the Gaussian. Since \(2D\,dt=2\sigma\,d\sigma\), the extra variance is about \(\beta L\sigma/(2\sqrt\pi)\). For \(\beta=1\) this is 14% of \(\sigma^2\), and the sensitivity above turns it into \(-2.3\) meV. The numerical solution of the nonlinear diffusion equation gives \(-2.28\) meV, but the close agreement is accidental, because the estimate ignores both the change of shape and the early stage. The change of shape is of the same order as the change of variance. To first order in \(\beta\), the source \(\frac12D\beta\,\partial_z^2c^2\) acting at spread \(\sigma'\) arrives as the second derivative of a Gaussian of variance \(\sigma^2-\sigma'^2/2\). With \(D\,dt'=\sigma'd\sigma'\) and \(\int_0^\sigma d\sigma'\,(\sigma^2-\sigma'^2/2)^{-3/2}=\sqrt2/\sigma^2\), the central composition changes by the fraction \(-\sqrt2\,\beta L/(4\sqrt\pi\sigma)\), which is \(\sqrt2\) times what the variance alone implies. The numerical shift is 0.98 times the variance estimate at \(\sigma=20\) nm, 1.14 times at 40 nm and 1.38 times at 640 nm. At long times the shift falls as \(t^{-1}\), like the anharmonic term, but this law is approached slowly: making the anneal four times longer here reduces the shift by a factor of 3.2, not 4.

## Where the isolated, empty well fails

**Neighbours.** With wells a distance \(P\) apart, two Gaussian tails meet midway and lower the barrier there by \(2Ue^{-P^2/8\sigma^2}\). At \(P=6\sigma\), here 120 nm, this is 2% of \(U\). Closer wells need the summed profile.

**Electric field.** The restoring slope of the well, \((Uz/s^2)e^{-z^2/2s^2}\), is greatest at \(z=s\). A field whose force exceeds \(U/(s\sqrt e)\) removes the potential minimum. With the width-corrected depth this is \(39.485/(20.21\times1.649)=1.19\) meV/nm, or 0.012 MV/cm, and it falls as \(1/t\). In a weaker field the level can still tunnel out. At 0.005 MV/cm the computed lifetime is \(5.5\times10^{-7}\) s. It was found by continuing the coordinate to \(ze^{i\theta}\), which turns the outgoing wave into a decaying one and gives the level a complex energy with imaginary part \(-\hbar/2\tau\), where \(\tau\) is the lifetime. Angles of 0.25 and 0.35 rad give the same width to within 2%.

**Charge.** A sheet of density \(n\) produces the field \(en/(2\epsilon_r\epsilon_0)\) on either side. For \(\epsilon_r=12\) this reaches the critical value at \(n=1.6\times10^{11}\ \mathrm{cm^{-2}}\). This is a scale, not a capacity: the actual shift depends on where the compensating charge lies. Even a tenth of this density, treated as a sheet of carriers at the well centre and compensated by charge 100 nm away on both sides, lowers the binding relative to the distant barrier by about 11 meV. The empty-well result is a fair start only when the potential drop between the well and the compensating charge is small beside \(E_b\); otherwise the Poisson equation must be solved too.

**Temperature.** At 300 K, \(k_BT=25.9\) meV, so \(E_b/k_BT=1.4\) and confinement is weak. The spacing to the second subband is 8.2 meV, less than \(k_BT\), so several subbands are occupied thermally. It is below \(\hbar\omega\) mainly because the quartic term lowers the second level more than the first.

## The example beside real wells

The parameters are round values, roughly in the regime of electrons in GaAs/AlGaAs wells. The offset, width and mass are ordinary there. The diffusivity varies by orders of magnitude with temperature, doping and surface treatment, so the value used stands for a hot anneal and for no particular recipe. The anneal lasts 5.6 hours and gives a spread \(\sigma\) of 20 nm, twice the initial width. After light intermixing, with \(\sigma<L\), the wave equation should be solved with the error-function profile. Constant \(D\) and a straight band edge are idealizations; in this example the contrasts assumed above move the result by 2 to 3 meV each, or 6 to 9%. A built-in junction field can matter more, since one above 0.012 MV/cm leaves this well without a minimum. The main computed values are collected in the numerical output below.

## Computed results

```
initial depth V0 = 200 meV, width L = 10 nm
mass = 0.09 electron masses
hbar^2/m = 846.7 meV nm^2
conserved area S = V0 L = 2000 meV nm
D = 1.0e-16 cm^2/s, anneal time = 2.0e+04 s
D t = 200.0 nm^2, sigma = 20.00 nm
binding before anneal, numerical = 175.2 meV
strength g = 18.85
Gaussian depth U = 39.894 meV
hbar omega = 9.189 meV
zero-point energy = 4.595 meV
two-term binding energy = 35.300 meV = 0.03530 eV
anharmonic term = +0.198 meV
finite-width depth shift = -0.416 meV
width-corrected s = 20.207 nm
width-corrected depth = 39.485 meV, zero-point = 4.524 meV
width-corrected three-term binding = 35.155 meV
numerical binding, full profile = 35.154 meV
shift on doubling mesh step 0.05 nm = -2.0e-05 meV
numerical first level spacing = 8.245 meV
time (s), sigma (nm), two-term, corrected, numerical (meV):
  5.0e+03  10.00  66.793  65.153  65.109
  2.0e+04  20.00  35.300  35.155  35.154
  8.0e+04  40.00  18.323  18.327  18.327
series: next coefficient, numerical = 0.001953
series: next coefficient, 1/512 = 0.001953
long-time (E_b - two-term) m sigma^2/hbar^2 = 0.0922
  at sigma = 2000 nm; predicted limit 3/32 = 0.0938
weak well: E_b/(m S^2/2 hbar^2), extrapolated = 0.994
Neglected effects, change of binding energy:
  mass 0.07 at well composition: -0.078 meV
  band-edge bowing 0.10: +3.027 meV
  D larger by factor 2 at c = 1: -2.280 meV
field that removes the minimum = 0.0119 MV/cm
tunnelling lifetime at 0.005 MV/cm = 5.52e-07 s
relative permittivity used = 12
sheet density with critical own field = 1.57e+11 cm^-2
kT at 300 K = 25.85 meV, E_b/kT = 1.36
```
